# Static polarizability of a linear rotor and the J=0 level: test program

```python
# Result under test: a linear rigid rotor with levels B*J*(J+1) and dipole mu
# has the static thermal orientational polarizability mu^2/(3*B*Z), where
# Z = sum_J (2J+1)*exp(-B*J*(J+1)/kT). After summing over M only J=0 remains.
# J, M: angular momentum and its projection on the field; B: energy;
# W: orienting energy in H = B*J^2 - W*cos(theta); kT: thermal energy.
# Reduced polarizabilities are in units of mu^2 per energy.
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import lpmv


def cos_block(M, jmax):
    """Matrix of cos(theta) for J = M..jmax at fixed M >= 0."""
    matrix = np.zeros((jmax - M + 1, jmax - M + 1))
    for i, J in enumerate(range(M, jmax)):
        value = math.sqrt(((J + 1)**2 - M**2) / ((2*J + 1) * (2*J + 3)))
        matrix[i, i + 1] = matrix[i + 1, i] = value
    return matrix


def thermal(B, W, kT, jmax=40):
    """Free energy and thermal mean of cos(theta) by diagonalization."""
    energies, cosines, weights = [], [], []
    for M in range(jmax + 1):
        J = np.arange(M, jmax + 1)
        cosine = cos_block(M, jmax)
        e, v = np.linalg.eigh(np.diag(B * J * (J + 1.0)) - W * cosine)
        energies.append(e)
        cosines.append(np.sum(v * (cosine @ v), axis=0))
        weights.append(np.full(len(e), 1.0 if M == 0 else 2.0))
    e, c, w = map(np.concatenate, (energies, cosines, weights))
    boltz = w * np.exp(-(e - e.min()) / kT)
    return e.min() - kT * np.log(boltz.sum()), np.sum(boltz * c) / boltz.sum()


def partition(B, kT, jmax=200):
    J = np.arange(jmax + 1)
    return np.sum((2*J + 1) * np.exp(-B * J * (J + 1.0) / kT))


# Matrix elements of cos(theta) from quadrature of the angular functions
nodes, node_weights = np.polynomial.legendre.leggauss(40)


def angular(J, M):
    norm = (2*J + 1) / 2 * math.factorial(J - M) / math.factorial(J + M)
    return math.sqrt(norm) * lpmv(M, J, nodes)


for M in range(5):
    direct = np.array([[np.sum(node_weights * nodes * angular(a, M) * angular(b, M))
                        for b in range(M, 9)] for a in range(M, 9)])
    assert np.allclose(direct, cos_block(M, 8), atol=1e-10)

# Line strengths summed over M, for general J
Js = sp.symbols("J", integer=True, positive=True)
Ms = sp.symbols("M", integer=True)
sum_up = sp.summation((Js + 1)**2 - Ms**2, (Ms, -Js, Js)) / ((2*Js + 1) * (2*Js + 3))
sum_down = sp.summation(Js**2 - Ms**2, (Ms, -Js, Js)) / ((2*Js - 1) * (2*Js + 1))
assert sp.simplify(sum_up - (Js + 1) / 3) == 0
assert sp.simplify(sum_down - Js / 3) == 0

# State polarizabilities from energies in a small finite field (B = mu = 1)
small = 0.01
state_alpha = {}
for M in range(5):
    J = np.arange(M, 13)
    h0 = np.diag(J * (J + 1.0))
    shifted = np.linalg.eigvalsh(h0 - small * cos_block(M, 12))
    for J_value in range(M, 5):
        shift = shifted[J_value - M] - J_value * (J_value + 1)
        state_alpha[J_value, M] = -2 * shift / small**2
for (J, M), value in state_alpha.items():
    if J == 0:
        expected = 1 / 3
    else:
        expected = (3*M**2 - J*(J + 1)) / (J*(J + 1)*(2*J - 1)*(2*J + 3))
    assert abs(value - expected) < 1e-5
level_sums = [state_alpha[J, 0] + 2 * sum(state_alpha[J, M] for M in range(1, J + 1))
              for J in range(5)]
assert abs(level_sums[0] - 1 / 3) < 1e-5
assert max(abs(s) for s in level_sums[1:]) < 5e-5

# Thermal result from the curvature of the free energy in the field
field = 0.02
worst_thermal = 0.0
for kT in (0.2, 1.0, 5.0, 13.0):
    curvature = -2 * (thermal(1, field, kT)[0] - thermal(1, 0, kT)[0]) / field**2
    worst_thermal = max(worst_thermal, abs(curvature * 3 * partition(1, kT) - 1))
assert worst_thermal < 1e-4

# Transverse response of an oriented rotor equals <cos>/W: full (J,M) basis
states = [(J, M) for J in range(7) for M in range(-J, J + 1)]
index = {s: i for i, s in enumerate(states)}
nz = np.zeros((len(states), len(states)))
raising = np.zeros_like(nz)
for (J, M), i in index.items():
    if (J + 1, M) in index:
        k = index[J + 1, M]
        nz[i, k] = nz[k, i] = cos_block(abs(M), J + 1)[J - abs(M), J - abs(M) + 1]
    if M < J:
        raising[index[J, M + 1], i] = math.sqrt(J*(J + 1) - M*(M + 1))
ladder_difference = raising - raising.T
nx = -(ladder_difference @ nz - nz @ ladder_difference) / 2
rotor = np.diag([J * (J + 1.0) for J, M in states])


def tilted_free_energy(transverse):
    e = np.linalg.eigvalsh(rotor - 3.0 * nz - transverse * nx)
    return -np.log(np.sum(np.exp(-e)))


transverse_alpha = -2 * (tilted_free_energy(field) - tilted_free_energy(0.0)) / field**2
assert abs(transverse_alpha / (thermal(1, 3.0, 1.0, 6)[1] / 3.0) - 1) < 1e-4

# Worked example: chosen model parameters, energies in meV
B = 2.0
dipole_debye = 1.8
T = 300.0
meV = const.e * 1e-3
k_meV = const.k / meV
dipole = dipole_debye * 1e-21 / const.c
# mu^2/(4 pi eps0), in meV * cubic angstrom
mu2 = dipole**2 / (4 * np.pi * const.epsilon_0) / meV * 1e30
kT = k_meV * T
Z = partition(B, kT)
alpha = mu2 / (3 * B * Z)
curie = mu2 / (3 * kT)
bohr_A = const.physical_constants["Bohr radius"][0] * 1e10
y = B / kT
assert abs((1/y + 1/3 + y/15) / Z - 1) < 1e-5


def pair_terms(levels, kT):
    """Contributions of the pairs (J,J+1), from population differences."""
    J = np.arange(len(levels))
    boltz = np.exp(-levels / kT)
    terms = (boltz[:-1] - boltz[1:]) * 2 * (J[:-1] + 1) / 3 / np.diff(levels)
    return terms / np.sum((2*J + 1) * boltz)


J = np.arange(41)
x = J * (J + 1.0)
pairs = pair_terms(B * x, kT)
assert abs(pairs.sum() * mu2 / alpha - 1) < 1e-10

# Centrifugal distortion: E = B*x - D*x^2 with x = J(J+1)
D = 2e-4
bent = B * x - D * x**2
bent_total = pair_terms(bent, kT).sum()
bent_Z = np.sum((2*J + 1) * np.exp(-bent / kT))
bent_zero = 2 / 3 / (bent[1] - bent[0]) / bent_Z
excited_share = bent_total / bent_zero - 1
assert abs(excited_share / (2 * D * (bent_Z - 1) / B) - 1) < 0.05

# Saturation in a strong field
strong_MV_cm = 1.0
strong = dipole * strong_MV_cm * 1e8 / meV
saturation = 1 - thermal(B, strong, kT)[1] / strong * 3 * B * Z
assert abs(saturation / ((strong / kT)**2 / 15) - 1) < 0.3

# Hindered rotation at a wall, averaged over wall directions
wall = 200.0


def wall_alpha(jmax):
    C = thermal(B, wall, kT, jmax)[1]
    slope = (thermal(B, wall + 1, kT, jmax)[1] - thermal(B, wall - 1, kT, jmax)[1]) / 2
    return mu2 * (2 * C / wall + slope) / 3


bound = wall_alpha(40)
bound_shift = abs(wall_alpha(50) / bound - 1)
assert bound_shift < 1e-6
langevin = 1 / np.tanh(wall / kT) - kT / wall
bound_classical = curie * (1 - langevin**2)
assert abs(bound / bound_classical - 1) < 0.05


# Asymmetric top, dipole along its middle axis (used as body z axis)
def top_response(ax, ay, az, kT, jmax):
    """Reduced polarizability and partition function of an asymmetric top."""
    levels, vectors = [], []
    for J in range(jmax + 1):
        K = np.arange(-J, J + 1)
        h = np.diag(az * K**2 + (ax + ay) / 2 * (J*(J + 1) - K**2)).astype(float)
        for i in range(2*J - 1):
            q = K[i]
            value = (ax - ay) / 4 * math.sqrt((J*(J+1) - q*(q+1)) * (J*(J+1) - (q+1)*(q+2)))
            h[i, i + 2] = h[i + 2, i] = value
        e, v = np.linalg.eigh(h)
        levels.append(e)
        vectors.append(v)

    def response(ea, eb, strength):
        u = (eb[None, :] - ea[:, None]) / kT
        safe = np.where(np.abs(u) < 1e-8, 1.0, u)
        factor = np.where(np.abs(u) < 1e-8, 1.0, -np.expm1(-safe) / safe)
        return np.sum(np.exp(-ea[:, None] / kT) * factor * strength) / kT

    total, Z_top = 0.0, 0.0
    for J in range(jmax + 1):
        K = np.arange(-J, J + 1)
        e, v = levels[J], vectors[J]
        Z_top += (2*J + 1) * np.exp(-e / kT).sum()
        if J > 0:
            amplitude = v.T @ (K[:, None] * v)
            total += response(e, e, amplitude**2 * (2*J + 1) / (3*J*(J + 1)))
        if J < jmax:
            root = np.sqrt((J + 1)**2 - K**2)
            amplitude = v.T @ (root[:, None] * vectors[J + 1][1:-1, :])
            total += 2 * response(e, levels[J + 1], amplitude**2 / (3*(J + 1)))
    return total / Z_top, Z_top


A_top, B_top, C_top = 3.5, 1.8, 1.1
top_reduced, Z_top = top_response(A_top, C_top, B_top, kT, 26)
top_shift = abs(top_response(A_top, C_top, B_top, kT, 30)[0] / top_reduced - 1)
assert top_shift < 1e-5
assert abs(top_reduced * 3 * kT - (1 - (A_top + C_top) / (6 * kT))) < 3e-3
# Ground-state share; at very low kT only J=0 is populated
top_ground = top_response(A_top, C_top, B_top, 0.05, 4)[0]
top_zero_share = top_ground / Z_top / top_reduced
assert top_zero_share < 0.5

# Dilute susceptibilities
pressure_torr = 10.0
gas_density = pressure_torr * const.torr / (const.k * T) * 1e-27
gas_chi = 4 * np.pi * gas_density * alpha * 1e-3
bound_density = 1.0
bound_chi = 4 * np.pi * bound_density * bound * 1e-3
local_field = 1 / (1 - bound_chi / 3) - 1
electronic = 1.5

print("STATE POLARIZABILITIES, unit mu^2/B, from finite field")
for key in ((0, 0), (1, 0), (1, 1), (2, 0), (2, 1), (2, 2)):
    print(f"J={key[0]} |M|={key[1]}: {state_alpha[key]:.4f}")
print(f"largest |sum over M|, J=1..4: {max(abs(s) for s in level_sums[1:]):.1e} mu^2/B")
print(f"worst relative error of thermal formula: {worst_thermal:.1e}")
print("MODEL ROTOR")
print(f"dipole: {dipole_debye:.1f} D; B: {B:.1f} meV")
print(f"mu^2/(4 pi eps0): {mu2:.1f} meV A^3")
print(f"first line 2B/h: {2 * B * meV / const.h / 1e12:.3f} THz")
for temp in (5.0, 20.0, 77.0, 300.0, 400.0):
    z = partition(B, k_meV * temp)
    print(f"T={temp:.0f} K: Z={z:.4f}, alpha={mu2/(3*B*z):.2f} A^3, "
          f"Curie={mu2/(3*k_meV*temp):.2f} A^3")
print(f"zero-temperature alpha: {mu2 / (3 * B):.2f} A^3")
print("AT 300 K")
print(f"kT: {kT:.3f} meV; J=0 population 1/Z: {100 / Z:.3f} %")
print(f"alpha: {alpha:.3f} A^3 = {alpha / bohr_A**3:.2f} atomic units")
print(f"alpha below Curie value by: {100 * (1 - alpha / curie):.2f} %")
print(f"share of pair (0,1) in pair view: {100 * pairs[0] / pairs.sum():.2f} %")
print("NEGLECTED EFFECTS AT 300 K")
print(f"field: {strong_MV_cm:.1f} MV/cm; mu*F: {strong:.3f} meV")
print(f"saturation: {100 * saturation:.3f} %")
print(f"Langevin estimate of saturation: {100 * (strong / kT)**2 / 15:.3f} %")
print(f"centrifugal constant D: {D:.1e} meV")
print(f"J>0 relative to J=0, nonrigid: {100 * excited_share:.3f} %")
print(f"change of alpha, nonrigid: {100 * (bent_total * mu2 / alpha - 1):.4f} %")
print(f"electronic part (rough input): {electronic:.1f} A^3")
print(f"electronic part / alpha: {100 * electronic / alpha:.1f} %")
print(f"top constants: {A_top:.1f}, {B_top:.1f}, {C_top:.1f} meV")
print(f"top: Z={Z_top:.2f}, alpha={mu2 * top_reduced:.3f} A^3")
print(f"top: share of J=0: {100 * top_zero_share:.2f} %")
print(f"top: relative basis shift, Jmax 26 to 30: {top_shift:.1e}")
print(f"wall orienting energy W: {wall:.0f} meV")
print(f"wall-bound alpha: {bound:.3f} A^3; classical: {bound_classical:.3f} A^3")
print(f"wall-bound / free alpha: {bound / alpha:.4f}")
print(f"wall: relative basis shift, Jmax 40 to 50: {bound_shift:.1e}")
print("DILUTE SUSCEPTIBILITY AT 300 K")
print(f"pore gas: {pressure_torr:.0f} Torr, density {gas_density:.3e} nm^-3")
print(f"pore gas susceptibility: {gas_chi:.3e}")
print(f"wall-bound density: {bound_density:.1f} nm^-3")
print(f"wall-bound susceptibility: {bound_chi:.4f}")
print(f"Lorentz local-field increase: {100 * local_field:.2f} %")
print("finished without a failed check")
```

Printed output:

```
STATE POLARIZABILITIES, unit mu^2/B, from finite field
J=0 |M|=0: 0.3333
J=1 |M|=0: -0.2000
J=1 |M|=1: 0.1000
J=2 |M|=0: -0.0476
J=2 |M|=1: -0.0238
J=2 |M|=2: 0.0476
largest |sum over M|, J=1..4: 1.9e-06 mu^2/B
worst relative error of thermal formula: 2.4e-05
MODEL ROTOR
dipole: 1.8 D; B: 2.0 meV
mu^2/(4 pi eps0): 2022.2 meV A^3
first line 2B/h: 0.967 THz
T=5 K: Z=1.0003, alpha=336.95 A^3, Curie=1564.48 A^3
T=20 K: Z=1.2993, alpha=259.40 A^3, Curie=391.12 A^3
T=77 K: Z=3.6724, alpha=91.78 A^3, Curie=101.59 A^3
T=300 K: Z=13.2646, alpha=25.41 A^3, Curie=26.07 A^3
T=400 K: Z=17.5719, alpha=19.18 A^3, Curie=19.56 A^3
zero-temperature alpha: 337.04 A^3
AT 300 K
kT: 25.852 meV; J=0 population 1/Z: 7.539 %
alpha: 25.409 A^3 = 171.47 atomic units
alpha below Curie value by: 2.55 %
share of pair (0,1) in pair view: 14.34 %
NEGLECTED EFFECTS AT 300 K
field: 1.0 MV/cm; mu*F: 3.747 meV
saturation: 0.136 %
Langevin estimate of saturation: 0.140 %
centrifugal constant D: 2.0e-04 meV
J>0 relative to J=0, nonrigid: 0.247 %
change of alpha, nonrigid: 0.0134 %
electronic part (rough input): 1.5 A^3
electronic part / alpha: 5.9 %
top constants: 3.5, 1.8, 1.1 meV
top: Z=89.77, alpha=25.314 A^3
top: share of J=0: 12.90 %
top: relative basis shift, Jmax 26 to 30: 1.2e-14
wall orienting energy W: 200 meV
wall-bound alpha: 6.221 A^3; classical: 6.305 A^3
wall-bound / free alpha: 0.2448
wall: relative basis shift, Jmax 40 to 50: 1.3e-14
DILUTE SUSCEPTIBILITY AT 300 K
pore gas: 10 Torr, density 3.219e-04 nm^-3
pore gas susceptibility: 1.028e-04
wall-bound density: 1.0 nm^-3
wall-bound susceptibility: 0.0782
Lorentz local-field increase: 2.68 %
finished without a failed check
```
